# Why Kβ″ intensity falls almost exponentially with metal–ligand distance

The Kβ″ line in the X-ray emission of a transition-metal compound with N, O or F ligands comes from an electron in a ligand 2s level filling a hole in the metal 1s shell. Its intensity drops steeply as the bond lengthens, so it can serve as a ruler: a change $\delta\ln I$ becomes a change of distance once the slope of $\ln I$ against $R$ is known. Without a theory of that slope the ruler has no scale. In the model solved below, a stretch from 3.5 to 4.0 bohr lowers the squared dipole by a factor 5.52, and $\ln 5.52 = 1.71$. If the slope is taken as twice the decay constant of the metal 3p orbital, $2\times 2.27$ bohr$^{-1}$, the stretch is read as 0.38 bohr. If it is taken as twice the decay constant of the ligand level, $2.80$ bohr$^{-1}$, the stretch is read as 0.61 bohr. The size of the line goes wrong as well: the dipole between the metal 1s orbital and the unmixed ligand orbital is 1.8% of the full amplitude at 4 bohr. The fall is in fact not a pure exponential, and its asymptotic decay constant belongs to the ligand level, although metal p admixture carries nearly all the amplitude.

## The model and what the 1s orbital selects

Atomic units are used. One electron moves in

$$H = T + V_M(r) + V_L(\rho), \qquad \rho = |\mathbf r - R\hat{\mathbf z}|,$$

with the metal nucleus at the origin and one ligand on the $z$ axis. Both potentials are spherical and vanish far from their centres, and this common zero, the interstitial level, is the zero of energy. $V_M$ falls as $e^{-\lambda r}$ and $V_L$ falls faster than any exponential. The isolated ligand has a normalised s state $\phi_L$ at $\varepsilon = -\kappa^2/2$, which is assumed to lie away from every metal level. Outside its well $\phi_L$ obeys $\nabla^2\phi_L = \kappa^2\phi_L$, so $\phi_L \to A\,e^{-\kappa\rho}/\rho$, which defines the tail amplitude $A$. The model omits relativity, relaxation around the core hole, multiplets, transitions beyond the dipole approximation and further ligands.

The eigenstate $\psi$ of $H$ that grows out of $\phi_L$ is symmetric about the bond axis, so its dipole with the 1s orbital points along $z$. With $D = \langle 1s|z|\psi\rangle$ the spontaneous rate is $\Gamma = \tfrac43\alpha^3\omega^3D^2$. The 1s orbital is taken as an eigenstate of $H_M = T + V_M$, because $V_L$ is negligible near the nucleus. Write it as $u_{1s}(r)Y_{00}/r$. Since $Y_{00} = 1/\sqrt{4\pi}$ and $Y_{10} = \sqrt{3/4\pi}\cos\theta$,

$$z\,|1s\rangle = \frac{s(r)}{r}\,Y_{10}, \qquad s(r) = \frac{r\,u_{1s}(r)}{\sqrt3}.$$

Hence $D$ measures the $l=1$ component of $\psi$ about the metal, within the radius of the 1s shell. The Kβ$_{1,3}$ line fills the same hole from three 3p orbitals of matching spin, each with squared dipole $d_{3p}^2$, where $d_n = \langle 1s|z|np_z\rangle$. The ratio per ligand is

$$\frac{I''}{I_\beta} = \left(\frac{\omega''}{\omega_\beta}\right)^3\frac{D^2}{3d_{3p}^2}.$$

## Admixture

The eigenvalue equation can be written $(E - H_M)\psi = V_L\psi$. With $E$ off the spectrum of $H_M$ it inverts to $\psi = G_M(E)V_L\psi$, where $G_M(E) = (E-H_M)^{-1}$. The one approximation of principle is now made: on the right, where $V_L$ confines the function to the ligand, $\psi$ is replaced by $\phi_L$ and $E$ by $\varepsilon$. The scale of what is dropped is set by $\langle\phi_L|V_M|\phi_L\rangle$, which has a part of order $e^{-2\kappa R}$ from the ligand tail inside the metal and a part of order $e^{-\lambda R}$ from the metal tail inside the ligand. Everything below is leading order in these small quantities.

The ligand equation $(\varepsilon - T)\phi_L = V_L\phi_L$ gives $(\varepsilon - H_M)\phi_L = (V_L - V_M)\phi_L$ after $V_M\phi_L$ is subtracted from both sides. Applying $G_M(\varepsilon)$ and moving one term across yields $G_MV_L\phi_L = \phi_L + G_MV_M\phi_L$. Inserting the eigenstates $|n\rangle$ of $H_M$,

$$\psi = \phi_L + \sum_n a_n|n\rangle, \qquad a_n = \frac{\langle n|V_M|\phi_L\rangle}{\varepsilon - \varepsilon_n}, \qquad D = D_{\rm dir} + \sum_{np} d_n a_n,$$

with $D_{\rm dir} = \langle 1s|z|\phi_L\rangle$. The coefficients $a_n$ are what "admixture" means here: the amounts of metal orbital added to the unmodified, non-orthogonal ligand orbital. The sum includes the p continuum above the interstitial zero.

The factor $V_M$ confines the integral in $a_n$ to the metal, where $\phi_L$ is pure tail. For $r<R$ the function $f = e^{-\kappa\rho}/\rho$ is a regular solution of $\nabla^2 f = \kappa^2 f$ with axial symmetry, so $f = \sum_l b_l\, i_l(\kappa r)P_l(\cos\theta)$. The $i_l$ are the regular modified spherical Bessel functions, $i_0(x) = \sinh x/x$ and $i_1(x) = (x\cosh x - \sinh x)/x^2 \to x/3$. The coefficient $b_1$ follows from the term linear in $z$, to which no other $l$ contributes, because $i_l \propto r^l(1 + O(r^2))$. Near the origin $\rho \approx R - z$, so the linear term of $f$ is $-z f'(R)$, and

$$-f'(R) = \frac{e^{-\kappa R}(1+\kappa R)}{R^2} = \kappa^2k_1(\kappa R), \qquad k_1(x) = \frac{e^{-x}(1+x)}{x^2}.$$

Equating $b_1\kappa z/3$ with $\kappa^2k_1z$ gives $b_1 = 3\kappa\,k_1(\kappa R)$. With $P_1 = \sqrt{4\pi/3}\,Y_{10}$ and $3\sqrt{4\pi/3} = \sqrt{12\pi}$, the p wave of $\phi_L$ has the radial function $A\kappa\sqrt{12\pi}\,k_1(\kappa R)\,r\,i_1(\kappa r)$, and

$$a_n(R) = A\kappa\sqrt{12\pi}\;k_1(\kappa R)\;\frac{\int_0^\infty u_n V_M\, r\, i_1(\kappa r)\,dr}{\varepsilon - \varepsilon_n}.$$

Extending the integral to infinity is legitimate when the integrand has died before $r$ reaches the ligand. Since $r\,i_1$ grows as $e^{\kappa r}$, a bound state with decay constant $\kappa_n = \sqrt{-2\varepsilon_n}$ needs $\lambda + \kappa_n > \kappa$, and the continuum needs $\lambda > \kappa$. Under these conditions each p admixture carries the same factor $k_1(\kappa R)$, which is the gradient of the ligand tail at the metal nucleus. The metal orbital fixes the constant in front and does not enter the distance dependence. $D_{\rm dir}$ is the integral of $s(r)$ with the same p wave and carries the same factor.

## Summing the admixtures

The constant in $D \propto k_1(\kappa R)$ can be had without the sum over states. Because $G_M$ is real and symmetric,

$$D = \langle 1s|z\,G_MV_L|\phi_L\rangle = \int\chi\,V_L\phi_L\,d^3r, \qquad \chi = G_M(\varepsilon)\,z|1s\rangle = \frac{u_\chi(r)}{r}Y_{10}.$$

Multiplying the radial form of $(\varepsilon - H_M)\chi = z|1s\rangle$ by 2 gives $u_\chi'' - q\,u_\chi = 2s$ with $q = 2/r^2 + 2V_M + \kappa^2$. Take two solutions of $u'' = qu$. The regular one is normalised as $u_{\rm reg}\to\kappa r^2/3$, so that it equals $r\,i_1(\kappa r)$ when $V_M = 0$. The decaying one is normalised as $u_{\rm dec} = r\,k_1(\kappa r)$ outside the metal, where $r\,i_1$ and $r\,k_1$ are the two free solutions. With the constant Wronskian $W = u_{\rm reg}u_{\rm dec}' - u_{\rm reg}'u_{\rm dec}$,

$$u_\chi(r) = \frac2W\left[u_{\rm dec}(r)\int_0^r u_{\rm reg}s\,dr' + u_{\rm reg}(r)\int_r^\infty u_{\rm dec}s\,dr'\right].$$

In the first derivative the terms from the limits of integration cancel. In the second they leave $(2/W)(u_{\rm dec}'u_{\rm reg} - u_{\rm reg}'u_{\rm dec})s = 2s$, as required, and the expression is regular at the origin and decays at infinity.

Outside the metal $u_{\rm reg} = F\,r\,i_1 + B\,r\,k_1$. The $B$ term drops out of $W$. The free Wronskian is constant and can be read off at small $r$, where $r\,i_1\approx\kappa r^2/3$ and $r\,k_1\approx 1/(\kappa^2r)$: it is $-1/(3\kappa) - 2/(3\kappa) = -1/\kappa$. Thus $W = -F/\kappa$. The coefficient $F$ is the p-wave Jost function at $\varepsilon$. It equals 1 when $V_M=0$, and it vanishes when $u_{\rm reg}$ has no growing part, that is, at a bound p level of the metal. At the ligand, $s$ has long vanished, the second integral is negligible and the first is $M/\sqrt3$ with $M = \int_0^\infty u_{1s}\,r\,u_{\rm reg}\,dr$. On the axis $Y_{10} = \sqrt{3/4\pi}$, so

$$\chi(R\hat{\mathbf z}) = -\frac{2\kappa}{F}\,k_1(\kappa R)\,\frac{M}{\sqrt3}\sqrt{\frac{3}{4\pi}} = -\frac{2\kappa M}{\sqrt{4\pi}\,F}\,k_1(\kappa R).$$

Over the ligand well $V_M$ is neglected, and $\chi$ is a regular solution of $\nabla^2\chi = \kappa^2\chi$. It can be expanded about the ligand centre in functions $i_l(\kappa\rho)Y_{lm}$. The product $V_L\phi_L$ is spherical and keeps the $l=0$ term, whose coefficient is $\chi(R\hat{\mathbf z})$ because $i_0(0)=1$ and the other terms vanish at $\rho=0$. Hence $D = \chi(R\hat{\mathbf z})\int i_0(\kappa\rho)V_L\phi_L\,d^3\rho$.

The remaining integral is fixed by $A$. From $\nabla^2\phi_L = (\kappa^2 + 2V_L)\phi_L$ and $\nabla^2 i_0 = \kappa^2 i_0$ one has $i_0\nabla^2\phi_L - \phi_L\nabla^2i_0 = 2i_0V_L\phi_L$. Green's theorem turns the volume integral of the left side into $4\pi\rho^2(i_0\phi_L' - \phi_Li_0') = 4\pi(vu' - uv')$ on a sphere outside the well, with $u = \rho\phi_L = Ae^{-\kappa\rho}$ and $v = \rho\,i_0 = \sinh(\kappa\rho)/\kappa$. This equals $-4\pi Ae^{-\kappa\rho}(\sinh\kappa\rho + \cosh\kappa\rho) = -4\pi A$, so the integral of $i_0V_L\phi_L$ is $-2\pi A$. The two minus signs cancel, and $4\pi/\sqrt{4\pi} = \sqrt{4\pi}$:

$$D(R) = -2\pi A\,\chi(R\hat{\mathbf z}) = \sqrt{4\pi}\,A\,\kappa\,\frac{M}{F}\,k_1(\kappa R).$$

At this order the ligand enters through $\kappa$ and $A$ alone, so a nodeless pseudo-orbital and a 2s orbital with a radial node give the same $D/A$ at the same $\kappa$. The direct term has the same form: integrating $s$ with the p wave of $\phi_L$ gives $\sqrt{4\pi}A\kappa M_0k_1$ with $M_0 = \int u_{1s}\,r\,(r\,i_1)\,dr$. Therefore $D_{\rm dir}/D = FM_0/M$, independent of $R$. A small $F$ means that a p wave of given amplitude outside the metal has a large amplitude near the nucleus, and this is the sense in which admixture outweighs the bare tail. As $\varepsilon$ approaches a metal p level, $F\to0$, the state ceases to be mostly ligand, and the formula fails.

## Why it looks exponential

Let $\beta = -d\ln D^2/dR$. From $\ln k_1 = -x + \ln(1+x) - 2\ln x$ with $x = \kappa R$,

$$\beta = 2\kappa - \frac{2\kappa}{1+\kappa R} + \frac4R = 2\kappa + \frac2R + \frac{2}{R(1+\kappa R)},$$

where the second form follows from $2/R - 2\kappa/(1+\kappa R) = 2/[R(1+\kappa R)]$. The term $2/R$ is the geometric spreading of the tail, and the last term comes from taking its gradient. Both are positive, so $\beta > 2\kappa$ at finite $R$ and $\beta\to2\kappa$ as $R\to\infty$. Both decrease with $R$, so $\ln D^2$ is convex, with a curvature $c = -d\beta/dR$ that approaches $2/R^2$ for $\kappa R\gg1$. A straight line fitted to four points of spacing $\Delta$ misses the parabola $\tfrac12ct^2$ by a definite amount. The points sit at $t = \pm\Delta/2$ and $\pm3\Delta/2$, the values are $\tfrac12c\Delta^2(\tfrac14, \tfrac94)$, their mean is $\tfrac12c\Delta^2\cdot\tfrac54$, and the residuals are $\mp\tfrac12c\Delta^2$. The exponential is apparent whenever this is small next to the total drop $3\beta\Delta$.

## Admixture is not overlap

The projection of $\psi$ on a metal orbital is a different quantity, $c_n = \langle n|\psi\rangle = S_n + a_n$ with $S_n = \langle n|\phi_L\rangle$. From $\psi = G_MV_L\phi_L$ it also equals $\langle n|V_L|\phi_L\rangle/(\varepsilon-\varepsilon_n)$. Here $V_L$ samples the metal orbital at the ligand, and the expansion used for $\chi$ gives $c_n\propto k_1(\kappa_nR)$ for a bound p state. So $S_n = c_n - a_n$ is a sum of two terms that fall as $k_1(\kappa_nR)$ and $k_1(\kappa R)$, and at large $R$ the slower one wins.

For a p level below the ligand level, $\kappa_n>\kappa$, the projection dies first and $a_n\to -S_n$. The admixture is then the orthogonalisation of the ligand orbital to a core-like shell, and the overlap is a good guide at large $R$ because it follows the ligand tail. For a diffuse p level above the ligand level, $\kappa_n<\kappa$, the overlap falls as $k_1(\kappa_nR)$, more slowly than $D$. In the equivalent sum $D = \sum_n d_nc_n$ that slow term must be cancelled by the terms of higher p states, since the total falls as $k_1(\kappa R)$.

## The model in numbers

Take round parameters with no material attached: $V_M = -Ze^{-\lambda r}/r$ with $Z=25$, $\lambda = 2.2$ bohr$^{-1}$, and $V_L = -V_0e^{-\rho^2/b^2}$ with $b=1$ bohr. Integrating the ligand radial equation outward and adjusting the depth until the nodeless state has $\kappa = 1.4$ bohr$^{-1}$ ($\varepsilon = -0.98$ Ha, $-26.7$ eV) gives $V_0 = 4.417$ Ha and $A = 1.274$ bohr$^{-1/2}$. Finite differences on a logarithmic radial grid give the metal levels 1s $-260.94$, 2p $-33.69$, 3s $-3.55$, 3p $-2.574$ and 3d $-0.51$ Ha, and the dipoles $d_{2p} = 2.870\times10^{-2}$ and $d_{3p} = 8.911\times10^{-3}$ bohr, with radial functions positive near the nucleus. There is no third bound p level, so the role of a "4p" falls to the continuum. The line lies $(2.574 - 0.980)$ Ha, or 43.4 eV, above Kβ$_{1,3}$; the parameters were not fitted to any spectrum.

Outward integration of $u_{\rm reg}$ gives $F = 1.7515\times10^{-3}$ and $M = 2.9469\times10^{-5}$ bohr$^{5/2}$. Then $M/F = 0.016825$ bohr$^{5/2}$ and the prefactor is $3.5449\times1.2739\times1.4\times0.016825 = 0.10637$ bohr. At $R=4$ bohr (2.12 Å), $x=5.6$ and $k_1 = e^{-5.6}\times6.6/31.36 = 7.783\times10^{-4}$, so $D = 8.278\times10^{-5}$ bohr.

The two-centre eigenstate was also obtained without the leading-order step, by expanding $\psi$ in partial waves about the metal, coupling them through $V_L$ and finding the eigenvector near $\varepsilon$ by inverse iteration. Call its dipole $D_{\rm num}$. It is the numerical solution of the model, with all the omissions of the model.

| $R$/bohr | $10^5D$/bohr | $10^5D_{\rm num}$/bohr | $I''/I_\beta$ |
|---|---|---|---|
| 3.0 | 47.02 | 46.63 | $9.3\times10^{-4}$ |
| 3.5 | 19.46 | 19.42 | $1.6\times10^{-4}$ |
| 4.0 | 8.278 | 8.268 | $2.9\times10^{-5}$ |
| 4.5 | 3.592 | 3.590 | $5.5\times10^{-6}$ |
| 6.0 | 0.3186 | 0.3186 | $4.3\times10^{-8}$ |

At 4 bohr, where the eigenvalue is $-0.982$ Ha, the last column is $(259.96/258.37)^3\times(8.268\times10^{-5})^2/[3\times(8.911\times10^{-3})^2] = 1.019\times2.87\times10^{-5}$. The corresponding rate is $2.6\times10^9$ s$^{-1}$. The level moves by 0.024 Ha at most over the table, against $\omega''\approx260$ Ha, so $\omega^3$ adds nothing visible to the slope.

The admixtures at 4 bohr, from the eigenstates on the radial grid with a box-discretised continuum, are $a_{2p} = -2.770\times10^{-4}$ and $a_{3p} = 8.860\times10^{-3}$. In units of $10^{-5}$ bohr the amplitude is $0.149$ (direct) $-\,0.795$ (2p) $+\,7.895$ (3p) $+\,1.020$ (continuum) $= 8.269$. In this model the 3p term dominates, and the 2p and continuum terms largely cancel. The direct share 0.018 is about ten times $F$, which corresponds to $M_0/M\approx10$. The ratio $a_{3p}/k_1$ is $8.860\times10^{-3}/7.783\times10^{-4} = 11.4$ at 4 bohr and $3.411\times10^{-4}/2.996\times10^{-5} = 11.4$ at 6 bohr. The overlap does not keep this proportion: $S_{3p}$ is $-8.01\times10^{-3}$ and $-3.35\times10^{-4}$, short of $-a_{3p}$ by 10% and 2% of $a_{3p}$, as the faster decay of $c_{3p}$ requires. For the deeper 2p level $S_{2p} = 2.770\times10^{-4}$ equals $-a_{2p}$ to four figures at 4 bohr. A noded ligand state with $b = 0.7$ bohr, $V_0 = 25.28$ Ha and $A = -1.432$ bohr$^{-1/2}$ gives, by quadrature of $\chi V_L\phi_L$ at 6 bohr, the same $D/A = 2.501\times10^{-6}$ bohr$^{3/2}$ as the nodeless one.

At the middle of the window 3.0 to 4.5 bohr (1.59 to 2.38 Å), $\beta = 2.800 + 0.533 + 0.085 = 3.42$ bohr$^{-1}$, or 6.46 Å$^{-1}$, which is 22% above $2\kappa$. A straight line through the four values of $\ln D_{\rm num}^2$ has slope magnitude 3.42 bohr$^{-1}$ and a largest residual of 0.022, while $D_{\rm num}^2$ falls by a factor 169. For the formula the residual is 0.026. The estimate above, with the mean curvature $c = (3.595 - 3.305)/1.5 = 0.19$ bohr$^{-2}$ and $\Delta=0.5$ bohr, gives $\tfrac12\times0.19\times0.25 = 0.024$. A stretch of 0.1 Å multiplies the intensity by 0.52.

Two changes of parameter separate the causes. The quantity $\ln[D_{\rm num}(5)/D_{\rm num}(6)]$ is 1.603, as is $\ln[k_1(5\kappa)/k_1(6\kappa)]$. Deepening the ligand well to $\kappa = 1.7$ bohr$^{-1}$ raises both to 1.900. Raising $\lambda$ to 2.7 bohr$^{-1}$ at $\kappa=1.4$ bohr$^{-1}$ lifts the 3p level to $-0.275$ Ha, above the ligand level, with $\kappa_{3p} = 0.74$ bohr$^{-1}$. The drop of $\ln D_{\rm num}$ stays at 1.603, while the drop of $\ln|S_{3p}|$ is 0.915.

## Where the formula stops

The departure of $D_{\rm num}$ from the formula grows inward, from $-0.1\%$ at 4 bohr to $-0.8\%$ at 3 bohr, relative to the formula. At 3 bohr the squared overlap of $\psi$ with $\phi_L$ is 0.990 and the level has dropped to $-1.004$ Ha. The departure is smaller than that drop suggests: a shift $\delta\kappa = 0.024/1.4 = 0.017$ bohr$^{-1}$ put into $e^{-\kappa R}$ would lower $D$ by 5%. That estimate is only one of the dropped terms: $M/F$ also depends on the energy, $V_M$ is not zero over the ligand well, and $\psi$ differs from $\phi_L$ inside that well. These corrections are of the same order and were not separated here. The close agreement at short distance is therefore a finding for these parameters and not a consequence of the derivation.

Long-range potentials violate $\lambda>\kappa$. If $V_M\to -Q/r$, a decaying solution $u\sim r^\nu e^{-\kappa r}$ has $u''/u\approx\kappa^2 - 2\kappa\nu/r$, which must match $\kappa^2 - 2Q/r$, so $\nu = Q/\kappa$ and the power of $R$ in $\chi$ changes. The same tail shifts the ligand level by about $-Q/R$, which makes $\kappa$ depend on $R$, and the step that neglected $V_M$ over the ligand no longer holds. A series of compounds in which the charges or the interstitial zero change along with the bond length also changes $\kappa$, $A$, $M$ and $F$, so its slope need not equal the fixed-parameter $\beta$ derived here.
